**Stability of a sputtered surface under azimuthal rotation**

The program tests the result that, for a material with no preferred in-plane direction of its own, uniform rotation replaces the curvature coefficients \(S_x\) (along the beam azimuth) and \(S_y\) (across it) by their average \(\bar S\), with positive values smoothing. Over whole turns a mode of wavenumber \(k\) then decays at the rate \(\bar Sk^2+Bk^4\), where \(B\) is the fourth-order smoothing coefficient. It asserts that the erosion coefficients agree with direct integration over curved surfaces, and the redistribution coefficients with the vector atom current on a ripple. It steps the linear surface equation in real space and asserts that the gain of every mode agrees with the formula for fixed and rotating beams. Further assertions cover temporary growth within a turn, stepped azimuths, shot-noise power and the finite-wavelength erosion response. For rough parameters in the regime of 1 keV argon on silicon at 50°, the largest mode gain in 600 s on a periodic square of side 160 nm is 92 with a fixed beam and 0.88 with a 6 s turn. At 65° the average coefficient is negative, and the rotating surface still roughens, with a largest gain of 2.8.

## Program and output

```python
# Result under test: a sputtered surface with a uniformly turning beam azimuth,
# and no preferred in-plane direction of the material itself,
# has, over whole turns, the linear growth rate -(Sbar k^2 + B k^4), where
# Sbar = (Sx + Sy)/2. It is stable at all wavelengths only if Sbar >= 0.
# Height law for beam azimuth e and in-surface perpendicular p:
#   h_t = -V + C d_e h + Sx d_e^2 h + Sy d_p^2 h - B laplacian^2 h
# Positive Sx, Sy smooth; negative ones roughen. Lengths in nm, times in s.
# depth: distance along the beam path to the centre of the energy deposit.
# width: width of that deposit, a round Gaussian.
# delta: summed atom displacement per ion (nm); Y0: yield at normal incidence.
import numpy as np
from scipy.constants import e as q_e
from scipy.integrate import solve_ivp, cumulative_trapezoid
from scipy.optimize import brentq

current_mA_cm2 = 0.2
J = current_mA_cm2 * 10.0 / q_e * 1e-18      # ions per nm^2 per s
Omega, Y0, depth, width, delta, B = 0.020, 0.7, 2.0, 1.0, 10.0, 10.0
period = 6.0
omega = 2 * np.pi / period
deg = np.pi / 180
angle, steep = 50 * deg, 65 * deg


def sputter_yield(th):
    return Y0 * np.exp(depth**2 * np.sin(th)**2 / (2 * width**2))


def coefficients(th):
    c, s = np.cos(th), np.sin(th)
    V = J * Omega * sputter_yield(th) * c
    C = V * (depth**2 * s * c / width**2 - s / c)
    ex = -V * depth * (c / 2 - s**2 / c + depth**2 * s**2 * c / (2 * width**2))
    ey = -V * depth * c / 2
    rx = J * Omega * delta * np.cos(2 * th)
    ry = J * Omega * delta * c**2
    return V, C, ex, ey, rx, ry


def totals(th):
    V, C, ex, ey, rx, ry = coefficients(th)
    return ex + rx, ey + ry


def mean_S(th):
    return 0.5 * sum(totals(th))


# ---- erosion coefficients from direct integration over a shaped surface ----
def erosion_speed(th, shape):
    c, s = np.cos(th), np.sin(th)
    u = np.linspace(-9 * width, 9 * width, 241)
    X, Y = np.meshgrid(u - depth * s, u, indexing="ij")
    Z, Zx = shape(X, Y)
    expo = -(X**2 + Y**2 + Z**2 + 2 * depth * (X * s - Z * c) + depth**2)
    dens = np.exp(expo / (2 * width**2)) * (c + s * Zx)
    norm = J * Omega * Y0 * np.exp(depth**2 / (2 * width**2))
    return norm * dens.sum() * (u[1] - u[0])**2 / (2 * np.pi * width**2)


for th in (angle, steep):
    V, C, ex, ey, rx, ry = coefficients(th)
    flat = erosion_speed(th, lambda X, Y: (0 * X, 0 * X))
    assert abs(flat / V - 1) < 1e-8
    b = 1e-4
    bend_x = [erosion_speed(th, lambda X, Y: (g * X**2 / 2, g * X))
              for g in (b, -b)]
    bend_y = [erosion_speed(th, lambda X, Y: (g * Y**2 / 2, 0 * X))
              for g in (b, -b)]
    assert abs(-(bend_x[0] - bend_x[1]) / (2 * b) - ex) < 1e-4 * abs(ex)
    assert abs(-(bend_y[0] - bend_y[1]) / (2 * b) - ey) < 1e-4 * abs(ey)
    dV = (coefficients(th + 1e-5)[0] - coefficients(th - 1e-5)[0]) / 2e-5
    assert abs(dV - C) < 1e-6 * V


# ---- redistribution coefficients from the vector current on a ripple ----
def redistribution_S(th, direction):
    n, k, amp = 64, 0.1, 1e-4
    xi = np.arange(n) * 2 * np.pi / (k * n)
    h = amp * np.cos(k * xi)
    dh = -amp * k * np.sin(k * xi)
    root = np.sqrt(1 + dh**2)
    normal = np.array([-direction[0] * dh, -direction[1] * dh,
                       np.ones(n)]) / root
    beam = np.array([np.sin(th), 0.0, -np.cos(th)])
    bn = beam @ normal
    tangent = beam[:, None] - bn * normal
    flow = J * delta * (-bn) * root * (direction[0] * tangent[0]
                                       + direction[1] * tangent[1])
    wave = np.fft.fftfreq(n, 1 / n) * k
    rate = -Omega * np.fft.ifft(1j * wave * np.fft.fft(flow)).real
    return -(rate @ h) / (k**2 * (h @ h))


for th in (angle, steep):
    rx, ry = coefficients(th)[4:]
    assert abs(redistribution_S(th, (1, 0)) - rx) < 1e-5 * abs(rx)
    assert abs(redistribution_S(th, (0, 1)) - ry) < 1e-5 * abs(ry)


# ---- surface equation stepped in real space ----
n_grid, box = 25, 160.0
waves = 2 * np.pi * np.fft.fftfreq(n_grid, box / n_grid)
D = np.fft.ifft(1j * waves[:, None] * np.fft.fft(np.eye(n_grid), axis=0),
                axis=0).real
D2 = D @ D
KX, KY = waves[:, None], waves[None, :]
K2 = KX**2 + KY**2
run_time = 100 * period


def mode_gains(th, spin):
    C = coefficients(th)[1]
    Sx, Sy = totals(th)

    def rhs(h, t):
        ca, sa = np.cos(spin * t), np.sin(spin * t)
        hx, hy = D @ h, h @ D.T
        hxx, hyy, hxy = D2 @ h, h @ D2.T, hx @ D.T
        lap = hxx + hyy
        along = ca**2 * hxx + 2 * ca * sa * hxy + sa**2 * hyy
        return (C * (ca * hx + sa * hy) + Sx * along + Sy * (lap - along)
                - B * (D2 @ lap + lap @ D2.T))

    start = np.random.default_rng(3).normal(size=(n_grid, n_grid))
    h, dt = start.copy(), period / 24
    for i in range(int(round(run_time / dt))):
        t = i * dt
        a1 = rhs(h, t)
        a2 = rhs(h + dt / 2 * a1, t + dt / 2)
        a3 = rhs(h + dt / 2 * a2, t + dt / 2)
        a4 = rhs(h + dt * a3, t + dt)
        h = h + dt / 6 * (a1 + 2 * a2 + 2 * a3 + a4)
    gain = np.fft.fft2(h) / np.fft.fft2(start)
    gain[0, 0] = 0
    return gain


def check_gain(gain, exponent):
    expected = np.exp(exponent * run_time)
    expected[0, 0] = 0
    assert np.abs(gain - expected).max() < 1e-4 * np.abs(expected).max()
    return np.abs(gain).max()


Sx, Sy = totals(angle)
Sbar = mean_S(angle)
V, C, ex, ey, rx, ry = coefficients(angle)
static_gain = check_gain(mode_gains(angle, 0.0), 1j * C * KX - Sx * KX**2
                         - Sy * KY**2 - B * K2**2)
turned_gain = check_gain(mode_gains(angle, omega), -Sbar * K2 - B * K2**2)
steep_gain = check_gain(mode_gains(steep, omega),
                        -mean_S(steep) * K2 - B * K2**2)
assert Sx < 0 < Sbar and mean_S(steep) < 0
assert static_gain > 1 and turned_gain < 1 and steep_gain > 1

# ---- which dwell patterns cancel the anisotropy ----
def worst_S(azimuths):
    total = np.zeros((2, 2))
    for f in np.array(azimuths) * deg:
        R = np.array([[np.cos(f), -np.sin(f)], [np.sin(f), np.cos(f)]])
        total += R @ np.diag([Sx, Sy]) @ R.T
    return np.linalg.eigvalsh(total / len(azimuths))[0]


flip, cross, triple = (worst_S(a) for a in ([0, 180], [0, 90], [0, 120, 240]))
assert abs(flip - Sx) < 1e-10
assert max(abs(cross - Sbar), abs(triple - Sbar)) < 1e-10

# ---- transient growth inside one turn, for the fastest static ripple ----
k_star = np.sqrt(-Sx / (2 * B))
static_rate = Sx**2 / (4 * B)
k_scan = np.linspace(1e-3, 1, 20001)
scan = -Sx * k_scan**2 - B * k_scan**4
assert abs(k_scan[scan.argmax()] - k_star) < 1e-4
assert abs(scan.max() / static_rate - 1) < 1e-5
swing = abs(Sx - Sy) / 2 * k_star**2
decay = Sbar * k_star**2 + B * k_star**4
xi_angle = np.arccos(decay / swing)
growth_angle_rate = swing * np.sin(xi_angle) - decay * xi_angle
slow_period = 7200.0


def transient_exponent(T):
    return growth_angle_rate * T / (2 * np.pi)


for T in (period, slow_period):
    t = np.linspace(0, 2 * T, 100001)
    az = 2 * np.pi * t / T
    rate = (-(Sx * np.cos(az)**2 + Sy * np.sin(az)**2) * k_star**2
            - B * k_star**4)
    G = cumulative_trapezoid(rate, t, initial=0)
    best = (G - np.minimum.accumulate(G)).max()
    assert abs(best / transient_exponent(T) - 1) < 1e-4

# ---- shot noise: mode power under rotation, then roughness of a sample ----
# The roughness is the stationary value for random ion arrival, with every ion
# removing the mean yield at a point. Scatter in the yield and noise from the
# displaced atoms are left out. The rms slope depends on the wavenumber cutoff.
Y = sputter_yield(angle)
noise = J * np.cos(angle) * (Omega * Y)**2


def power_rate(t, P):
    a = omega * t
    g = (-(Sx * np.cos(a)**2 + Sy * np.sin(a)**2) * k_star**2
         - B * k_star**4)
    return 2 * g * P + noise


last = np.linspace(199 * period, 200 * period, 201)
sol = solve_ivp(power_rate, (0, last[-1]), [0.0], t_eval=last,
                max_step=0.5, rtol=1e-8, atol=1e-12)
assert abs(sol.y[0][:-1].mean() / (noise / (2 * decay)) - 1) < 1e-3
side = 1000.0
m = np.arange(-160, 161) * 2 * np.pi / side
q2 = (m[:, None]**2 + m[None, :]**2).ravel()
q2 = q2[(q2 > 0) & (q2 < 1 / width**2)]
mode_power = noise / (2 * (Sbar * q2 + B * q2**2)) / side**2
rms_height = np.sqrt(mode_power.sum())
rms_slope = np.sqrt((q2 * mode_power).sum())

# ---- finite-wavelength erosion, not truncated at second order ----
def erosion_rate(k, az):
    c, s = np.cos(angle), np.sin(angle)
    kx = k * np.cos(az)
    blur = np.exp(-1j * kx * depth * s - k**2 * width**2 / 2)
    return (-V * (depth * c / width**2 * (blur - 1)
                  + 1j * kx * s / c * blur)).real


amp, k_test, az_test = 1e-4, 0.6, 0.7
px, py = k_test * np.cos(az_test), k_test * np.sin(az_test)
wavy = [erosion_speed(angle, lambda X, Y: (
    g * (np.cos(px * X + py * Y) - 1), -g * px * np.sin(px * X + py * Y)))
    for g in (amp, -amp)]
direct = -(wavy[0] - wavy[1]) / (2 * amp)
assert abs(direct - erosion_rate(k_test, az_test)) < 1e-5 * V
ring = np.arange(64) * 2 * np.pi / 64


def full_mean_rate(k):
    return (erosion_rate(k, ring).mean() - (rx + ry) / 2 * k**2 - B * k**4)


assert max(full_mean_rate(k) for k in np.linspace(0.005, 4, 800)) < 0
finite_k_change = -full_mean_rate(k_star) / decay - 1

# ---- angular window, beam spread and required redistribution ----
onset = brentq(lambda th: totals(th)[0], 30 * deg, 50 * deg)
neutral = brentq(mean_S, 45 * deg, 65 * deg)
spread = 3 * deg
nodes, weights = np.polynomial.hermite_e.hermegauss(15)
spread_S = (weights @ mean_S(angle + spread * nodes)) / weights.sum()
delta_min = -(ex + ey) / (J * Omega * (3 * np.cos(angle)**2 - 1))
assert abs(ex + ey + (rx + ry) * delta_min / delta) < 1e-10
S65x, S65y = totals(steep)
S65 = mean_S(steep)


def show(label, value, unit=""):
    print(f"{label}: {value:.4g} {unit}".rstrip())


show("Beam current density", current_mA_cm2, "mA/cm2")
show("Ion flux J across the beam", J, "ions/(nm2 s)")
show("Atomic volume", Omega, "nm3")
show("Yield at normal incidence", Y0, "atoms/ion")
show("Energy deposit depth a along beam", depth, "nm")
show("Energy deposit width sigma", width, "nm")
show("Summed displacement delta", delta, "nm")
show("Fourth-order smoothing B", B, "nm4/s")
show("Rotation period", period, "s")
show("Rotation angular speed", omega, "rad/s")
show("Incidence angle", angle / deg, "deg")
show("Yield at this angle", Y, "atoms/ion")
show("Erosion speed V", V, "nm/s")
show("Drift coefficient C", C, "nm/s")
show("Sx erosion part", ex, "nm2/s")
show("Sy erosion part", ey, "nm2/s")
show("Sx redistribution part", rx, "nm2/s")
show("Sy redistribution part", ry, "nm2/s")
show("Sx total", Sx, "nm2/s")
show("Sy total", Sy, "nm2/s")
show("Average Sbar", Sbar, "nm2/s")
show("Static ripple wavelength", 2 * np.pi / k_star, "nm")
show("Static ripple wavenumber k*", k_star, "1/nm")
show("Static amplitude growth time", 1 / static_rate, "s")
show("Rotating decay time at k*", 1 / decay, "s")
show("Swing A at k*", swing, "1/s")
show("Mean decay D at k*", decay, "1/s")
show("Angle xi", xi_angle, "rad")
show("Transient gain at k*, 6 s turn", np.exp(transient_exponent(period)))
show("Slow turn period", slow_period, "s")
show("Transient gain at k*, slow turn", np.exp(transient_exponent(slow_period)))
show("Drift orbit radius", abs(C) / omega, "nm")
show("Simulated time", run_time, "s")
show("Largest mode gain, static 50 deg", static_gain)
show("Largest mode gain, rotating 50 deg", turned_gain)
show("Largest mode gain, rotating 65 deg", steep_gain)
show("Worst S, dwells 0 and 180 deg", flip, "nm2/s")
show("Worst S, dwells 0 and 90 deg", cross, "nm2/s")
show("Worst S, dwells 0, 120, 240 deg", triple, "nm2/s")
show("Sx at 65 deg", S65x, "nm2/s")
show("Sy at 65 deg", S65y, "nm2/s")
show("Sbar at 65 deg", S65, "nm2/s")
show("Rotating 65 deg: fastest wavelength",
     2 * np.pi * np.sqrt(2 * B / -S65), "nm")
show("Rotating 65 deg: growth time", 4 * B / S65**2, "s")
show("Static ripple onset angle (Sx = 0)", onset / deg, "deg")
show("First rotation limit angle (Sbar = 0)", neutral / deg, "deg")
show("Neglected: finite-k change of D", 100 * finite_k_change, "%")
show("Neglected: assumed rms in-plane beam spread", spread / deg, "deg")
show("Neglected: Sbar with that spread", spread_S, "nm2/s")
show("Smallest delta keeping Sbar >= 0", delta_min, "nm")
show("Depth removed per turn", V * period, "nm")
show("Noise strength N", noise, "nm4/s")
show("Sample side for noise sum", side, "nm")
show("Stationary shot-noise rms height", rms_height, "nm")
show("Stationary shot-noise rms slope, with cutoff", rms_slope)
show("Shadowing slope", 1 / np.tan(angle))
print("finished without a failed check")
```

It prints:

```
Beam current density: 0.2 mA/cm2
Ion flux J across the beam: 12.48 ions/(nm2 s)
Atomic volume: 0.02 nm3
Yield at normal incidence: 0.7 atoms/ion
Energy deposit depth a along beam: 2 nm
Energy deposit width sigma: 1 nm
Summed displacement delta: 10 nm
Fourth-order smoothing B: 10 nm4/s
Rotation period: 6 s
Rotation angular speed: 1.047 rad/s
Incidence angle: 50 deg
Yield at this angle: 2.264 atoms/ion
Erosion speed V: 0.3633 nm/s
Drift coefficient C: 0.2826 nm/s
Sx erosion part: -0.1183 nm2/s
Sy erosion part: -0.2335 nm2/s
Sx redistribution part: -0.4335 nm2/s
Sy redistribution part: 1.032 nm2/s
Sx total: -0.5519 nm2/s
Sy total: 0.798 nm2/s
Average Sbar: 0.1231 nm2/s
Static ripple wavelength: 37.83 nm
Static ripple wavenumber k*: 0.1661 1/nm
Static amplitude growth time: 131.3 s
Rotating decay time at k*: 90.83 s
Swing A at k*: 0.01862 1/s
Mean decay D at k*: 0.01101 1/s
Angle xi: 0.9383 rad
Transient gain at k*, 6 s turn: 1.004
Slow turn period: 7200 s
Transient gain at k*, slow turn: 215.9
Drift orbit radius: 0.2698 nm
Simulated time: 600 s
Largest mode gain, static 50 deg: 91.57
Largest mode gain, rotating 50 deg: 0.8797
Largest mode gain, rotating 65 deg: 2.832
Worst S, dwells 0 and 180 deg: -0.5519 nm2/s
Worst S, dwells 0 and 90 deg: 0.1231 nm2/s
Worst S, dwells 0, 120, 240 deg: 0.1231 nm2/s
Sx at 65 deg: -0.8121 nm2/s
Sy at 65 deg: 0.2845 nm2/s
Sbar at 65 deg: -0.2638 nm2/s
Rotating 65 deg: fastest wavelength: 54.71 nm
Rotating 65 deg: growth time: 574.8 s
Static ripple onset angle (Sx = 0): 41.8 deg
First rotation limit angle (Sbar = 0): 52.79 deg
Neglected: finite-k change of D: -0.1841 %
Neglected: assumed rms in-plane beam spread: 3 deg
Neglected: Sbar with that spread: 0.1335 nm2/s
Smallest delta keeping Sbar >= 0: 5.883 nm
Depth removed per turn: 2.18 nm
Noise strength N: 0.01645 nm4/s
Sample side for noise sum: 1000 nm
Stationary shot-noise rms height: 0.1867 nm
Stationary shot-noise rms slope, with cutoff: 0.01699
Shadowing slope: 0.8391
finished without a failed check
```
